\section*{Doping from the inverse-squared capacitance slope of a silicon MOS capacitor}

\section*{Question}

I have capacitance--voltage data for a metal/SiO$_2$/silicon capacitor with a boron-doped (p-type) substrate, at room temperature. I divided the capacitance by the gate area and plotted $1/C^2$ against gate voltage. In the depletion region the plot is a straight line with slope
\[
S=1.2\times10^{14}\ \mathrm{cm^4\,F^{-2}\,V^{-1}} .
\]
I want the doping from this slope, but I do not know the oxide thickness well. I was told that it does not matter as long as it is uniform.

I cannot see why. The oxide is in series with the depletion layer, so it changes the measured $C$ at every voltage. It also takes part of the gate voltage. Squaring the series formula even produces a cross term containing both the oxide and the depletion width. How can all of that leave the slope alone, and what doping do I get?

\section*{Answer}

Both of your objections are correct, and they cancel each other: the cross term is the oxide's share of the gate voltage, multiplied by a constant that does not contain the oxide.

\subsection*{The model}

Let $V=V_G-V_{FB}$ be the gate voltage measured from flat band. The flat-band voltage $V_{FB}$ absorbs the work-function difference and any fixed oxide charge. It is a constant, so you need not know it to find a slope. The gate is a metal, so no voltage is lost inside it. The acceptor density $N$ is uniform for now, and interface traps and minority electrons are neglected until later.

In depletion, $V>0$ for p-type material. Holes are pushed back to a depth $W$, leaving ionised acceptors. In the depletion approximation the layer contains no holes and the silicon beyond $W$ is neutral. The magnitude of the charge per area, equal to the charge on the gate, is
\begin{equation}
Q=qNW .
\end{equation}
By Gauss's law the field at depth $x$ is $qN(W-x)/\varepsilon_s$, where $\varepsilon_s$ is the silicon permittivity. Integrating it gives the band bending, expressed as a potential:
\begin{equation}
\psi_s=\int_0^W\frac{qN(W-x)}{\varepsilon_s}\,dx=\frac{qNW^2}{2\varepsilon_s}=\frac{Q^2}{2q\varepsilon_sN}.
\end{equation}
The oxide has capacitance per area $C_{ox}=\varepsilon_{ox}/t_{ox}$ and drops a voltage $Q/C_{ox}$. Hence
\begin{equation}
V=\frac{Q}{C_{ox}}+\frac{Q^2}{2q\varepsilon_sN}. \label{eq:V}
\end{equation}

\subsection*{Why the thickness leaves the slope}

The small-signal capacitance is $C=dQ/dV$, so its inverse follows by differentiating (\ref{eq:V}) with respect to $Q$:
\begin{equation}
\frac1C=\frac{dV}{dQ}=\frac1{C_{ox}}+\frac{Q}{q\varepsilon_sN}=\frac1{C_{ox}}+\frac{W}{\varepsilon_s}. \label{eq:series}
\end{equation}
This is your series formula. Square it, then take the factor $2/(q\varepsilon_sN)$ out of the last two terms:
\begin{align}
\frac1{C^2}&=\frac1{C_{ox}^2}+\frac{2Q}{C_{ox}\,q\varepsilon_sN}+\frac{Q^2}{(q\varepsilon_sN)^2}\nonumber\\
&=\frac1{C_{ox}^2}+\frac{2}{q\varepsilon_sN}\left[\frac{Q}{C_{ox}}+\frac{Q^2}{2q\varepsilon_sN}\right].
\end{align}
The bracket is the right-hand side of (\ref{eq:V}): its first term is the oxide voltage and its second is the band bending. Therefore
\begin{equation}
\frac1{C^2}=\frac1{C_{ox}^2}+\frac{2V}{q\varepsilon_sN},
\qquad
S=\frac{d(1/C^2)}{dV}=\frac{2}{q\varepsilon_sN}. \label{eq:line}
\end{equation}
A uniform oxide shifts the whole line vertically by $1/C_{ox}^2$ and does not tilt it. With $t_{ox}\to0$ the shift vanishes and the depletion layer alone remains, with the same slope.

The abscissa must be gate voltage. Since $dQ/d\psi_s=\varepsilon_s/W\equiv C_d$, we have $dV/d\psi_s=1+C_d/C_{ox}$, and so
\begin{equation}
\frac{d(1/C^2)}{d\psi_s}=S\left(1+\frac{C_d}{C_{ox}}\right).
\end{equation}
Against surface potential the oxide would matter, and the plot would not be straight.

\subsection*{The doping}

Solve (\ref{eq:line}) for $N$ and insert $q=1.6022\times10^{-19}$ C and $\varepsilon_s=11.7\,\varepsilon_0=1.0359\times10^{-12}$ F/cm:
\begin{equation}
N=\frac{2}{q\varepsilon_sS}
=\frac{2}{(1.6022\times10^{-19})(1.0359\times10^{-12})(1.2\times10^{14})}
=1.0\times10^{17}\ \mathrm{cm^{-3}}.
\end{equation}
The units of the denominator are $\mathrm{C\,(F/cm)\,(cm^4\,F^{-2}\,V^{-1})}=\mathrm{C\,cm^3/(F\,V)}=\mathrm{cm^3}$, because a coulomb is a farad volt. A slope quoted as 1.2 could lie anywhere between 1.15 and 1.25 in the same power of ten. That corresponds to dopings from $1.05\times10^{17}$ down to $0.96\times10^{17}$ cm$^{-3}$, so two figures are all the data support.

Check the gate area too. If the measured capacitance is $C_m=AC$, its slope is $S_m=S/A^2$, and $N=2/(q\varepsilon_sA^2S_m)$. An area taken 1\% too large makes the inferred doping 2\% too small.

\subsection*{Three oxides on the same silicon}

To see the cancellation without the depletion approximation, I solved Poisson's equation numerically for this $N$ at 300 K. The charge included fully ionised acceptors and Boltzmann distributions of holes and electrons. I obtained $C$ by differencing the gate charge over a small voltage step, then fitted a line to nine points of $1/C^2$. For each oxide the voltages were chosen so that the depletion formula gives band bending from 0.25 to 0.55 V.

\begin{center}
\begin{tabular}{cccc}
$t_{ox}$ & $V$ & $C$ & fitted $S$\\
(nm) & (V) & ($\mu$F/cm$^2$) & ($10^{14}$ cm$^4$F$^{-2}$V$^{-1}$)\\[2pt]
5 & 0.382--0.746 & 0.149--0.106 & 1.200\\
10 & 0.514--0.942 & 0.122--0.092 & 1.200\\
20 & 0.779--1.334 & 0.090--0.072 & 1.200
\end{tabular}
\end{center}

For the 10 nm oxide, the two end points alone give
\[
\frac{(11.833-6.701)\times10^{13}}{0.9421-0.5144}
=1.20\times10^{14}\ \mathrm{cm^4\,F^{-2}\,V^{-1}} .
\]
The capacitances differ strongly between the oxides, but the slopes agree. Thickness does affect how easy the slope is to measure. Over this fixed range of band bending, $C$ falls by 29\% with 5 nm of oxide but by only 19\% with 20 nm, so independent random errors of a given relative size in the $C$ values hurt more on the thicker oxide.

The numerical lines do not reach $1/C_{ox}^2$ at $V=0$, as (\ref{eq:line}) suggests, but at 25.8 mV. This comes from the holes that spill into the edge of the depletion layer. Let $\psi$ be the potential relative to the bulk and $v_t=k_BT/q=25.85$ mV. Without electrons, Poisson's equation reads
\begin{equation}
\frac{d^2\psi}{dx^2}=\frac{qN}{\varepsilon_s}\left(1-e^{-\psi/v_t}\right).
\end{equation}
Multiply by $d\psi/dx$ and integrate from the bulk, where $\psi$ and its derivative vanish, to the surface. With $Q=\varepsilon_s|d\psi/dx|$ at the surface,
\begin{equation}
Q^2=2q\varepsilon_sN\left(\psi_s-v_t+v_te^{-\psi_s/v_t}\right).
\end{equation}
Once $\psi_s$ is many times $v_t$, the exponential can be dropped and $\psi_s=v_t+Q^2/(2q\varepsilon_sN)$. Equation (\ref{eq:V}) then holds with $V$ replaced by $V-v_t$, and so does the algebra after it. The intercept moves and the slope stays. Close to flat band the exponential cannot be dropped, so leave that part of the curve out of the fit.

\subsection*{If the doping varies with depth}

The cancellation does not need uniform doping. For a profile $N(x)$, in the depletion approximation, moving the edge by $dW$ uncovers charge $dQ=qN(W)\,dW$ at depth $W$. This changes the band bending by $W\,dQ/\varepsilon_s$ and the oxide voltage by $dQ/C_{ox}$. Thus $1/C=1/C_{ox}+W/\varepsilon_s$ still holds, and
\begin{equation}
d\!\left(\frac1{C^2}\right)=\frac2C\,\frac{dW}{\varepsilon_s},
\qquad
dV=\frac{dQ}{C}=\frac{qN(W)\,dW}{C}.
\end{equation}
Dividing the first by the second removes $C$, and the oxide with it:
\begin{equation}
\frac{d(1/C^2)}{dV}=\frac{2}{q\varepsilon_sN(W)}.
\end{equation}
The local slope gives the doping at the depletion edge. In reality the depletion edge is not sharp: holes blur it over a few Debye lengths, $\sqrt{\varepsilon_sv_t/(qN)}=13$ nm each here. An abrupt doping step therefore appears as a gradual change, and finer ripples are averaged out. A straight line means that the doping, smoothed on this scale, is uniform over the depths swept, which, taken as $\varepsilon_s(1/C-1/C_{ox})$, were about 54 to 83 nm in the calculation above. Because of the same blur, doping within about two Debye lengths of the shallow end still affects the slope: a surface layer at 0.3 of the bulk doping lowers the fitted value by about 7\% and bends the line if it reaches 45 nm, but by under 1\% if it ends at 30 nm. The slope says very little about silicon nearer the surface than that.

\subsection*{Where the word ``uniform'' matters}

Suppose different parts of the gate have different oxide thicknesses but the same flat-band voltage. The parts are in parallel, so the measured capacitance per area is the area average $\langle C_i\rangle$. Each part obeys $C_i^{-2}=C_{ox,i}^{-2}+SV$. Differentiating gives $-2C_i^{-3}\,dC_i/dV=S$, or $dC_i/dV=-SC_i^3/2$. Then
\begin{equation}
\frac{d}{dV}\langle C_i\rangle^{-2}
=-2\langle C_i\rangle^{-3}\left\langle\frac{dC_i}{dV}\right\rangle
=S\,\frac{\langle C_i^3\rangle}{\langle C_i\rangle^3}.
\end{equation}
The cube is a convex function of positive $C$, so the last ratio is at least 1. A patchy oxide makes the line too steep and the inferred doping too low. With half the gate on 5 nm and half on 20 nm, at $V=0.8$ V, this formula puts the doping only 1.4\% low (1.2\% when holes and electrons are kept in Poisson's equation). A wider spread can do much more harm: if half the gate has an oxide so thick that its capacitance is negligible, the ratio is $(1/2)/(1/2)^3=4$.

\subsection*{What can spoil the result}

\textbf{Interface traps.} Suppose traps fill and empty during the slow voltage sweep but cannot follow the ac signal. A constant trap density $D_{it}$ per area and energy adds charge $C_{it}\,d\psi_s$, with $C_{it}=qD_{it}$ when $D_{it}$ is given per eV. The measured $C$ at a given $\psi_s$ is unchanged, but the gate voltage is stretched:
\begin{equation}
\frac{dV}{d\psi_s}=\frac{C_{ox}+C_d+C_{it}}{C_{ox}}
\quad\text{instead of}\quad
\frac{C_{ox}+C_d}{C_{ox}} .
\end{equation}
The slope falls by the ratio of these two expressions, so the apparent doping rises:
\begin{equation}
\frac{N_{app}}{N}=1+\frac{C_{it}}{C_{ox}+C_d}.
\end{equation}
Now even a uniform thickness matters. For $D_{it}=10^{11}$ cm$^{-2}$eV$^{-1}$, a rough illustrative value, and a band bending of 0.40 V, the doping is overestimated by 1.9\%, 3.3\% and 5\% for oxides of 5, 10 and 20 nm.

\textbf{Electrons near inversion.} With a rough intrinsic density of $10^{10}$ cm$^{-3}$, strong inversion begins at a band bending of $2v_t\ln(N/n_i)=0.83$ V. The slope fails earlier if the measurement is slow enough for electrons to follow both the sweep and the ac signal. In the Poisson solution for the 10 nm oxide, the local slope at $V=1.116$ V (band bending 0.69 V) gives a doping about 20\% too high. This figure is sensitive to the rough $n_i$: it is 19\% for $n_i=0.965\times10^{10}$ and 25\% for $1.08\times10^{10}$ cm$^{-3}$. Removing the electrons from the calculation restores the correct value. Fit the straight part well below inversion.

\textbf{Acceptors or holes?} For uniform doping, the slope measures the fixed charge uncovered in the depletion layer. Taking rough values of 0.045 eV for the boron level and $3\times10^{19}$ cm$^{-3}$ for the valence-band density of states, with an acceptor degeneracy of 4, 93\% of the boron is ionised in the neutral bulk at 300 K. In the depleted region, where holes are scarce, nearly all of it is. Repeating the Poisson calculation for the 10 nm oxide with this partial ionisation still returns the acceptor density, not the 7\% smaller hole density.

\textbf{Breakdown and leakage.} At the top of the fitted range the oxide field is 0.39 MV/cm, against a breakdown field of roughly 10 MV/cm. The silicon surface field is 0.13 MV/cm, also below breakdown, which is roughly 0.5 to 0.7 MV/cm at this doping. For a rectangular barrier of roughly 3 eV and an effective mass of 0.4 electron masses, the tunnelling factor through 5 nm of oxide is about $4\times10^{-25}$, so direct tunnelling is negligible here. Within the fitted range, traps at the assumed density raise the apparent doping by about 2 to 5\% for oxides of 5 to 20 nm, which is comparable with the rounding of your slope, and by more for thicker oxides. If the gate area is accurate, the oxide is uniform and the trap error is this small, $1.0\times10^{17}$ cm$^{-3}$ is a fair statement of the result.
